# Second-Order g-Shifts and the Limits of Linearity in Spin–Orbit Coupling: a numerical check

```python
"""
Result under test: the g-shift of a spin doublet from spin-orbit (SO) and
orbital Zeeman coupling,
    dg_ab = 2 sum_p <o|l_a|p><p|h_b|o> / (e_o - e_p),
is linear in the SO strength. In a p-shell Kramers doublet (p_z at 0, p_x and
p_y at gap D, coupling zeta l.s, x = zeta/D) the exact values are
    g_par  = 1 + (ge-1) cos(2t),   g_perp = ge cos(t)^2 - sqrt(2) sin(2t),
    cos(2t) = (1-x/2)/R, sin(2t) = sqrt(2) x/R, R = sqrt(1 - x + 9x^2/4),
while the linear formula gives shifts 0 and -2x.
Symbols: o singly occupied orbital, h_b SO operator multiplying spin s_b,
ge free-electron g factor, l orbital angular momentum. Hartree atomic units.
zeta is computed for np orbitals in a Thomas-Fermi potential with Latter tail.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre

ge = -constants.physical_constants["electron g factor"][0]
alpha = constants.fine_structure
to_wavenumber = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100.0

spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)
one2 = np.eye(2)


def doublet_tensor(hamiltonian, moments):
    """G = g g^T and det(g) of the lowest doublet, free of phase choices."""
    vectors = np.linalg.eigh(hamiltonian)[1][:, :2]
    m = [vectors.conj().T @ op @ vectors for op in moments]
    G = np.array([[2 * np.trace(a @ b).real for b in m] for a in m])
    return G, 4 * np.trace(m[0] @ m[1] @ m[2]).imag


# ---- General formula against a three-electron Fock-space diagonalization ----
n_orb = 4
n_so = 2 * n_orb
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for j in range(n_so):
    op = np.eye(1)
    for k in range(n_so):
        op = np.kron(op, parity if k < j else lower if k == j else one2)
    annihilate.append(op)
sector = [i for i in range(2**n_so) if bin(i).count("1") == 3]
pair = np.array([[(cp.T @ cq)[np.ix_(sector, sector)] for cq in annihilate]
                 for cp in annihilate])


def many_body(one_body):
    return np.tensordot(one_body, pair, axes=([0, 1], [0, 1]))


rng = np.random.default_rng(7)


def random_imaginary():
    a = rng.normal(size=(n_orb, n_orb))
    return 0.5j * (a - a.T)


orbital_energy = np.array([0.0, 1.0, 2.3, 3.1])
l_rand = [random_imaginary() for _ in range(3)]
h_rand = [random_imaginary() for _ in range(3)]
H_free = many_body(np.kron(np.diag(orbital_energy), one2))
H_so = many_body(sum(np.kron(h, s) for h, s in zip(h_rand, spin)))
moments_mb = [many_body(np.kron(l, one2) + ge * np.kron(np.eye(n_orb), s))
              for l, s in zip(l_rand, spin)]
step = 1e-3
G_plus = doublet_tensor(H_free + step * H_so, moments_mb)[0]
G_minus = doublet_tensor(H_free - step * H_so, moments_mb)[0]
slope_exact = (G_plus - G_minus) / (2 * step * ge)
o = 1
dg = np.array([[2 * sum((l[o, p] * h[p, o]).real
                        / (orbital_energy[o] - orbital_energy[p])
                        for p in range(n_orb) if p != o)
                for h in h_rand] for l in l_rand])
fock_error = np.max(np.abs(slope_exact - dg - dg.T))
assert np.max(np.abs(dg)) > 0.05
assert fock_error < 1e-4          # remaining error is of order step**2

# ---- p-shell Kramers doublet: exact 6x6 diagonalization ----
L = np.zeros((3, 3, 3), dtype=complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c], L[a, c, b] = -1j, 1j
moments_p = [np.kron(L[a], one2) + ge * np.kron(np.eye(3), spin[a])
             for a in range(3)]
LS = sum(np.kron(L[a], spin[a]) for a in range(3))
field_p = np.kron(np.diag([1.0, 1.0, 0.0]), one2)


def g_diagonalized(x):
    """|g_par|, |g_perp|, det(g), and p_z weight, gap as energy unit."""
    H = field_p + x * LS
    G, det = doublet_tensor(H, moments_p)
    v = np.linalg.eigh(H)[1][:, :2]
    pz_weight = 0.5 * np.sum(np.abs(v[4:6, :])**2)
    return np.sqrt(G[2, 2]), np.sqrt(G[0, 0]), det, pz_weight


def g_closed(x):
    R = np.sqrt(1 - x + 2.25 * x * x)
    cos2t, sin2t = (1 - x / 2) / R, np.sqrt(2) * x / R
    return (1 + (ge - 1) * cos2t,
            ge * (1 + cos2t) / 2 - np.sqrt(2) * sin2t, (1 + cos2t) / 2)


for x in [0.01, 0.2, 0.5, 0.9, 1.5, 4.0, 50.0]:
    par, perp, det, weight = g_diagonalized(x)
    cpar, cperp, cweight = g_closed(x)
    assert abs(par - cpar) < 1e-9 and abs(perp - abs(cperp)) < 1e-9
    assert abs(det - cpar * cperp**2) < 1e-9
    assert abs(weight - cweight) < 1e-9

# Zeeman splitting in a small finite field, straight from the energies
B = 1e-5
for axis, index in [(2, 0), (0, 1)]:
    levels = np.linalg.eigvalsh(field_p + 0.4 * LS + 0.5 * B * moments_p[axis])
    assert abs((levels[1] - levels[0]) / (0.5 * B) - g_closed(0.4)[index]) < 1e-6

# First and second Taylor coefficients from the diagonalization
t = 1e-3
gp, gm = g_diagonalized(t), g_diagonalized(-t)
perp_1 = (gp[1] - gm[1]) / (2 * t)
perp_2 = (gp[1] + gm[1] - 2 * ge) / (2 * t * t)
par_1 = (gp[0] - gm[0]) / (2 * t)
par_2 = (gp[0] + gm[0] - 2 * ge) / (2 * t * t)
sum_over_states = [2 * sum((L[a][2, p] * L[a][p, 2]).real / (0.0 - 1.0)
                           for p in (0, 1)) for a in (0, 2)]
assert abs(perp_1 - sum_over_states[0]) < 1e-4
assert abs(par_1 - sum_over_states[1]) < 1e-4
assert abs(perp_2 + 1 + ge / 2) < 1e-3
assert abs(par_2 + ge - 1) < 1e-3


# Full power series: converges below x = 2/3, diverges above
def series_error(x, terms):
    n = np.arange(terms)
    inv_R = np.sum(eval_legendre(n, 1 / 3) * (1.5 * x)**n)
    value = ge / 2 + (ge / 2 * (1 - x / 2) - 2 * x) * inv_R
    return abs(abs(value) - g_diagonalized(x)[1])


error_inside = max(series_error(0.5, n) for n in range(76, 81))
error_outside = max(series_error(0.8, n) for n in range(76, 81))
assert error_inside < 1e-6 and error_outside > 10

# Strong coupling: isotropic j = 1/2 level, both magnitudes (4 - ge)/3
strong = g_diagonalized(1e5)
assert abs(strong[0] - (4 - ge) / 3) < 1e-4
assert abs(strong[1] - (4 - ge) / 3) < 1e-4


def exact_shift(x):
    return g_closed(x)[1] - ge


x_ten = brentq(lambda x: -2 * x / exact_shift(x) - 0.9, 0.01, 0.5)
x_cross = brentq(lambda x: exact_shift(x) + 2 * x, 0.8, 1.2)
gap_fit = minimize_scalar(lambda x: exact_shift(x) + 2 * x,
                          bounds=(0.01, 0.99), method="bounded")

# ---- Thomas-Fermi screening function, variable t = sqrt(scaled radius) ----
t_end = 20.0
t_mesh = np.linspace(0, t_end, 400)
guess = np.array([(1 + t_mesh**2 / 2)**-2, -(1 + t_mesh**2 / 2)**-3])
tf = solve_bvp(
    lambda s, y: np.array([2 * s * y[1], 2 * np.maximum(y[0], 0)**1.5]),
    lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
    t_mesh, guess, tol=1e-7, max_nodes=50000)
assert tf.success
t_fine = np.linspace(0, t_end, 20001)
tf_charge = trapezoid(2 * t_fine**2
                      * np.maximum(tf.sol(t_fine)[0], 0)**1.5, t_fine)
assert abs(tf_charge - 1) < 1e-3   # neutral atom, up to the finite box

log_r = np.linspace(np.log(1e-5), np.log(60.0), 4000)
h = log_r[1] - log_r[0]
r = np.exp(log_r)


def tf_latter(Z):
    b = 0.5 * (3 * np.pi / 4)**(2 / 3) * Z**(-1 / 3)
    phi, dphi = tf.sol(np.minimum(np.sqrt(r / b), t_end))
    inner = Z * phi > 1
    V = -np.where(inner, Z * phi, 1.0) / r
    dV = np.where(inner, Z * phi / r**2 - Z * dphi / (b * r), 1 / r**2)
    return V, dV


def p_orbital(Z, n, V):
    """Energy and probability per log-grid point of the np radial state."""
    base = 1 / h**2 + 9 / 8 + r**2 * V
    off2 = (0.5 / h**2)**2
    low, high = -float(Z)**2, 0.0
    for _ in range(52):
        E = 0.5 * (low + high)
        count, pivot = 0, float("inf")
        for d in (base - E * r**2).tolist():
            pivot = d - off2 / pivot
            count += pivot < 0
        if count > n - 2:
            high = E
        else:
            low = E
    E = 0.5 * (low + high)
    bands = np.full((3, len(r)), -0.5 / h**2)
    bands[1] = base - (E + 1e-9) * r**2
    w = np.ones(len(r))
    for _ in range(4):
        w = solve_banded((1, 1), bands, r**2 * w)
        w /= np.sqrt(np.sum(r**2 * w**2) * h)
    return E, r**2 * w**2 * h


# Hydrogen-like check of the radial solver and the zeta integral
Zh, nh = 20, 3
E_h, prob_h = p_orbital(Zh, nh, -Zh / r)
zeta_h = 0.5 * alpha**2 * np.sum(prob_h * Zh / r**3)
assert abs(E_h / (-Zh**2 / (2 * nh**2)) - 1) < 1e-3
assert abs(zeta_h / (alpha**2 * Zh**4 / (6 * nh**3)) - 1) < 1e-3

gap = 0.05
rows = []
for name, Z, n in [("B", 5, 2), ("Al", 13, 3), ("Ga", 31, 4),
                   ("In", 49, 5), ("Tl", 81, 6)]:
    V, dV = tf_latter(Z)
    E, prob = p_orbital(Z, n, V)
    parts = 0.5 * alpha**2 * prob * dV / r
    zeta = parts.sum()
    i90 = np.searchsorted(np.cumsum(parts), 0.9 * zeta)
    x = zeta / gap
    par, perp, det, weight = g_diagonalized(x)
    assert x < 0.95                # here g_perp is positive, so |g| is g
    rows.append((name, Z, n, E, zeta, r[i90], prob[:i90 + 1].sum(), x,
                 perp - ge, -2 * x, par - ge, weight))
zetas = [row[4] for row in rows]
assert all(b > a for a, b in zip(zetas, zetas[1:]))
miss = [1 - row[9] / row[8] for row in rows]
assert miss[0] < 0.01 and miss[-1] > 0.10
assert rows[-1][5] < 0.2 and rows[-1][6] < 0.05

# ---- Output ----
print(f"free-electron g_e = {ge:.6f}")
print(f"fine-structure constant = {alpha:.8f}")
print(f"Fock-space test: largest |dg_ab| per SO unit = {np.abs(dg).max():.4f}")
print(f"Fock-space test: largest deviation = {fock_error:.1e}")
print(f"g_perp Taylor coefficients: x {perp_1:.4f}, x^2 {perp_2:.4f}")
print(f"g_par Taylor coefficients: x {abs(par_1):.4f}, x^2 {par_2:.4f}")
print(f"series error, about 80 terms, x=0.5: {error_inside:.1e}")
print(f"series error, about 80 terms, x=0.8: {error_outside:.1e}")
print(f"linear dg_perp 10% too small at x = {x_ten:.4f}")
print(f"largest gap below crossing: {-gap_fit.fun:.4f} at x = {gap_fit.x:.4f}")
print(f"accidental crossing at x = {x_cross:.4f}")
print("scan: x, g_par exact, g_perp exact, g_perp linear")
for x in [0.1, 0.3, 0.5, 1.0, 2.0, 10.0]:
    print(f"  {x:5.1f} {g_closed(x)[0]:8.4f} {g_closed(x)[1]:8.4f}"
          f" {ge - 2 * x:9.4f}")
print(f"strong coupling: |g_par| {strong[0]:.4f}, |g_perp| {strong[1]:.4f}")
print(f"model gap = {gap:.3f} hartree = {gap * to_wavenumber:.0f} cm^-1")
print("atom, Z, n, E_np (hartree), zeta (millihartree)")
for q in rows:
    print(f"  {q[0]:2s} {q[1]:3d} {q[2]} {q[3]:9.4f} {1e3 * q[4]:10.4f}")
print("atom, radius holding 90% of zeta (bohr), electron fraction inside")
for q in rows:
    print(f"  {q[0]:2s} {q[5]:8.4f} {q[6]:10.5f}")
print("atom, x, dg_perp exact, dg_perp linear, dg_par exact")
for q in rows:
    print(f"  {q[0]:2s} {q[7]:8.5f} {q[8]:9.5f} {q[9]:9.5f} {q[10]:10.6f}")
print("atom, shortfall of linear dg_perp (%), p_z weight")
for q, m in zip(rows, miss):
    print(f"  {q[0]:2s} {100 * m:7.2f} {q[11]:9.5f}")
print(f"zeta of Tl = {zetas[-1] * to_wavenumber:.0f} cm^-1")
print("verified")
```

Output:

```
free-electron g_e = 2.002319
fine-structure constant = 0.00729735
Fock-space test: largest |dg_ab| per SO unit = 1.3524
Fock-space test: largest deviation = 2.4e-06
g_perp Taylor coefficients: x -2.0000, x^2 -2.0012
g_par Taylor coefficients: x 0.0000, x^2 -1.0023
series error, about 80 terms, x=0.5: 7.2e-12
series error, about 80 terms, x=0.8: 9.7e+04
linear dg_perp 10% too small at x = 0.1175
largest gap below crossing: 0.2553 at x = 0.5865
accidental crossing at x = 1.0007
scan: x, g_par exact, g_perp exact, g_perp linear
    0.1   1.9914   1.7832    1.8023
    0.3   1.8968   1.2654    1.4023
    0.5   1.7293   0.7595    1.0023
    1.0   1.3341   0.0015    0.0023
    2.0   1.0000  -0.4131   -1.9977
   10.0   0.7272  -0.6321  -17.9977
strong coupling: |g_par| 0.6659, |g_perp| 0.6659
model gap = 0.050 hartree = 10974 cm^-1
atom, Z, n, E_np (hartree), zeta (millihartree)
  B    5 2   -0.1315     0.0061
  Al  13 3   -0.1179     0.0765
  Ga  31 4   -0.1460     1.9407
  In  49 5   -0.1185     2.2262
  Tl  81 6   -0.1321    11.6993
atom, radius holding 90% of zeta (bohr), electron fraction inside
  B    1.7547    0.05767
  Al   0.3367    0.00143
  Ga   0.1178    0.00061
  In   0.0707    0.00009
  Tl   0.0409    0.00006
atom, x, dg_perp exact, dg_perp linear, dg_par exact
  B   0.00012  -0.00024  -0.00024  -0.000000
  Al  0.00153  -0.00306  -0.00306  -0.000002
  Ga  0.03881  -0.08061  -0.07763  -0.001567
  In  0.04452  -0.09296  -0.08905  -0.002072
  Tl  0.23399  -0.55994  -0.46797  -0.063741
atom, shortfall of linear dg_perp (%), p_z weight
  B     0.01   1.00000
  Al    0.15   1.00000
  Ga    3.69   0.99922
  In    4.21   0.99897
  Tl   16.42   0.96820
zeta of Tl = 2568 cm^-1
verified
```
